Compensation and the Poole-Frenkel slope: inferring donor depth and ionisation in Ta₂O₅

Model
Oxygen vacancies in a Ta₂O₅ film are modelled as single donors of density Nd. They lie at depth Ed below the conduction band at zero field. Acceptors of density Na are all filled, no other traps hold charge, and the electrons, of density n, are non-degenerate and in quasi-equilibrium with the donors. The field F is uniform and J = qμnF. The mobility μ, the band density Nc, the donor degeneracy g and the relative permittivity ε do not depend on F or T.

The field lowers the barrier by β√F, with β = √(q³/(πε₀ε)). With x = n/Nd and c = Na/Nd, neutrality and mass action give

f(x) ≡ x(x + c)/(1 − c − x) = [Nc/(g Nd)] exp[−(Ed − β√F)/kT].

Define the slope factor r by 1/r = d ln n/d(β√F/kT). Differentiating ln f gives

r(x) = 1 + x/(x + c) + x/(1 − c − x).

Thus r → 1 for n ≪ Na and n ≪ Nd − Na, and r → 2 for Na ≪ n ≪ Nd.

Data (made for this exercise and rounded)
Compensation: c = 0.1, taken as free of error.
High-frequency permittivity, taken as the ε in β: 4.5 ± 0.1.
J₁ = 20.0 A/m² at 0.05 V/nm, 300 K
J₂ = 726 A/m² at 0.10 V/nm, 300 K
J₃ = 42.7 A/m² at 0.05 V/nm, 330 K
Each J has a relative standard error of 0.01. Errors in F and T are left out.

Problem
Find x₁ = n/Nd in the first state, and Ed.

Solution
The ratios P = J₂F₁/(J₁F₂) = 18.1 and Q = J₃/J₁ = 2.13 give x₂ = Px₁ and x₃ = Qx₁; μ cancels.

Step 1. At fixed T, f(x₂)/f(x₁) = B = exp(b), where b = β(√F₂ − √F₁)/kT₁ = 4.05. Clearing fractions gives

Px₁² + mx₁ − c(1 − c) = 0,
m = [(1 − c)(P² − B) + cP(B − 1)]/(B − P).

The product of the roots is negative, so one root is positive: x₁ = 0.0100. Hence r₁ = 1.10, r₂ = 1.90 and r₃ = 1.20.

Step 2. At fixed F, with D = 1/kT₁ − 1/kT₂,

Ed = ln[f(x₃)/f(x₁)]/D + β√F₁ = 0.500 eV.

Error propagation
Let e₁, e₂, e₃ and e be small relative errors of J₁, J₂, J₃ and ε. Since δ ln f = r δ ln x and δb = −be/2, step 1 gives

δ ln x₁ = [−be/2 − r₂(e₂ − e₁)]/(r₂ − r₁).

Inserting this in step 2, with h = (r₃ − r₁)/(r₂ − r₁), gives

D δEd = −(hb + Dβ√F₁)e/2 + (hr₂ − r₃)e₁ − hr₂e₂ + r₃e₃.

For independent errors the terms add in quadrature:

n/Nd = 0.0100 ± 0.0007
Ed = 0.500 ± 0.006 eV

Consequence for straight-line fits
A line through ln(J/F) against √F at T₁, read with a fixed r, returns the permittivity ε(b/ln P)²/r². That is 8.80 for r = 1 and 2.20 for r = 2, one above and one below the given ε.